# The eighteen-electron gap and the spin moment of half-Heusler compounds: a numerical check

```python
"""Half-Heusler XYZ: nine bands lie below a gap, so 18 electrons fill them.
If one spin channel keeps that gap at the Fermi level, M = Z_t - 18.
Z_t: valence electrons per formula unit; M: spin moment in Bohr magnetons.
Model: Sn s,p + Ni d + Ti d, orthogonal two-centre tight binding, energies in eV.
Parameters are round, rough values in the regime of TiNiSn.
Lengths are in lattice constants a, wave vectors in 2 pi/a.
"""
import itertools
import numpy as np
from scipy import constants

I3 = np.eye(3)


def sym(u, v):
    return (np.outer(u, v) + np.outer(v, u)) / np.sqrt(2)


# d orbitals as normalised traceless tensors: yz, xz, xy, 3x2-r2, y2-z2
Q = np.array([sym(I3[1], I3[2]), sym(I3[0], I3[2]), sym(I3[0], I3[1]),
              np.sqrt(1.5) * (np.outer(I3[0], I3[0]) - I3 / 3),
              (np.outer(I3[1], I3[1]) - np.outer(I3[2], I3[2])) / np.sqrt(2)])


def bond_frame(l, vector):
    """Overlap of the fixed orbitals with orbitals quantised along a bond."""
    n = vector / np.linalg.norm(vector)
    e1 = np.cross(n, I3[np.argmin(abs(n))])
    e1 /= np.linalg.norm(e1)
    e2 = np.cross(n, e1)
    if l == 0:
        return np.ones((1, 1))
    if l == 1:
        return np.column_stack([n, e1, e2])
    T = np.array([np.sqrt(1.5) * (np.outer(n, n) - I3 / 3), sym(n, e1),
                  sym(n, e2), (np.outer(e1, e1) - np.outer(e2, e2)) / np.sqrt(2),
                  sym(e1, e2)])
    return np.einsum('iab,mab->im', Q, T)


def hop_block(l1, l2, vector, V):
    m = 2 * min(l1, l2) + 1
    strengths = np.array([V[(j + 1) // 2] for j in range(m)])
    return (bond_frame(l1, vector)[:, :m] * strengths) @ bond_frame(l2, vector)[:, :m].T


tetra = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / 4
octa = np.vstack([I3, -I3]) / 2
fcc = np.array([v for v in itertools.product([-1, 0, 1], repeat=3)
                if np.dot(v, v) == 2]) / 2

E_SN_S, E_SN_P, E_NI, E_TI, E_METAL_S = -9.0, -2.5, -2.0, -0.6, 4.0
DD = (-0.75, 0.50, -0.10)
TI_TI, NI_NI, SN_SN = (-0.12, 0.06, 0.0), (-0.03, 0.015, 0.0), (0.20, -0.05)
NI_P, TI_P, NI_SNS, TI_SNS = (-0.50, 0.25), (-0.55, 0.25), (-0.40,), (-0.50,)
# shells: 0 Sn s, 1 Sn p, 2 Ni d, 3 Ti d, 4 Ni s, 5 Ti s
SHELL_L = [0, 1, 2, 2, 0, 0]
START = np.concatenate([[0], np.cumsum([2 * l + 1 for l in SHELL_L])])


def hamiltonian(k, e_ti=E_TI, dd=1.0, far=1.0, metal_s=False):
    """dd scales Ni-Ti d-d hopping; far scales Ti-Ti and Ni-Ni hopping."""
    k = np.atleast_2d(k)
    levels = [E_SN_S, E_SN_P, E_NI, e_ti, E_METAL_S, E_METAL_S]
    count = 6 if metal_s else 4
    hops = [(0, 2, tetra, NI_SNS), (1, 2, tetra, NI_P),
            (0, 3, octa, TI_SNS), (1, 3, octa, TI_P),
            (2, 3, tetra, dd * np.array(DD)), (1, 1, fcc, SN_SN),
            (2, 2, fcc, far * np.array(NI_NI)), (3, 3, fcc, far * np.array(TI_TI))]
    if metal_s:
        hops += [(0, 4, tetra, (-0.8,)), (1, 4, tetra, (-1.0,)),
                 (0, 5, octa, (-0.6,)), (1, 5, octa, (-0.8,)),
                 (4, 5, tetra, (-0.6,)), (4, 3, tetra, (-0.4,)),
                 (2, 5, tetra, (-0.4,))]
    size = START[count]
    H = np.zeros((len(k), size, size), complex)
    for s in range(count):
        for i in range(START[s], START[s + 1]):
            H[:, i, i] += levels[s]
    for a, b, vectors, V in hops:
        block = np.zeros((len(k), 2 * SHELL_L[a] + 1, 2 * SHELL_L[b] + 1), complex)
        for v in vectors:
            phase = np.exp(2j * np.pi * (k @ v))
            block += phase[:, None, None] * hop_block(SHELL_L[a], SHELL_L[b], v, V)
        ra, rb = slice(START[a], START[a + 1]), slice(START[b], START[b + 1])
        H[:, ra, rb] += block
        if a != b:
            H[:, rb, ra] += block.conj().transpose(0, 2, 1)
    return H


def mesh(n):
    b = np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]])
    return np.array(list(itertools.product(range(n), repeat=3))) @ b / n


def gap_after(bands, n=9):
    return bands[:, n].min() - bands[:, n - 1].max()


k8 = mesh(8)
GAMMA, XPT = np.zeros(3), np.array([1.0, 0, 0])

# Valence counts: nuclear charge minus closed inner shells
VAL = {'Ti': 22 - 18, 'V': 23 - 18, 'Mn': 25 - 18, 'Co': 27 - 18,
       'Ni': 28 - 18, 'Sn': 50 - 46, 'Sb': 51 - 46}
compounds = [('Ti', 'Ni', 'Sn'), ('Ti', 'Co', 'Sb'), ('V', 'Co', 'Sb'),
             ('Mn', 'Co', 'Sb'), ('Mn', 'Ni', 'Sb')]
for c in compounds:
    zt = sum(VAL[x] for x in c)
    print(f"{''.join(c)}: valence electrons {zt}, Z_t-18 = {zt - 18}")
assert all(sum(VAL[x] for x in c) == 18 for c in compounds[:2])
print("levels Sn s, Sn p, Ni d, Ti d (eV):", E_SN_S, E_SN_P, E_NI, E_TI)
print("Ni-Ti dd sigma, pi, delta (eV):", *DD)
print("Ti-Ti dd; Ni-Ni dd (eV):", TI_TI, NI_NI)
print("Sn-Sn pp; Ni-Sn pd; Ti-Sn pd (eV):", SN_SN, NI_P, TI_P)
print("Sn s to Ni d, Ti d sigma (eV):", NI_SNS[0], TI_SNS[0])

# Tetrahedral group and its irreducible characters
group = []
for p in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        if np.prod(signs) == 1:
            group.append(np.diag(signs) @ I3[list(p)])
assert len(group) == 24
CLASS = {(1, 3): 0, (1, 0): 1, (1, -1): 2, (-1, -1): 3, (-1, 1): 4}
TABLE = {'a1': [1, 1, 1, 1, 1], 'a2': [1, 1, 1, -1, -1], 'e': [2, -1, 2, 0, 0],
         't1': [3, 0, -1, 1, -1], 't2': [3, 0, -1, -1, 1]}
classes = [CLASS[(round(np.linalg.det(R)), round(np.trace(R)))] for R in group]


def labels(characters):
    found = []
    for name, row in TABLE.items():
        mult = np.mean([x * row[c] for x, c in zip(characters, classes)]).real
        assert abs(mult - round(mult)) < 1e-7
        found += [name] * round(mult)
    return found


d_rot = [np.einsum('iab,bc,jcd,ad->ij', Q, R, Q, R)
         if False else np.einsum('iab,jab->ij', Q, np.array([R @ q @ R.T for q in Q]))
         for R in group]
assert labels([np.trace(R) for R in group]) == ['t2']
assert labels([np.trace(D) for D in d_rot]) == ['e', 't2']
print("site labels: p ->", labels([np.trace(R) for R in group]),
      " d ->", labels([np.trace(D) for D in d_rot]))
HG = hamiltonian(GAMMA)[0]
reps = []
for R, D in zip(group, d_rot):
    U = np.zeros((14, 14))
    U[0, 0] = 1
    U[1:4, 1:4], U[4:9, 4:9], U[9:, 9:] = R, D, D
    assert np.allclose(U @ HG, HG @ U, atol=1e-10)
    reps.append(U)
eg, vg = np.linalg.eigh(HG)
start, below, above = 0, [], []
while start < 14:
    stop = start + 1
    while stop < 14 and eg[stop] - eg[start] < 1e-7:
        stop += 1
    v = vg[:, start:stop]
    name = labels([np.trace(v.conj().T @ U @ v) for U in reps])
    ti_weight = np.sum(abs(v[9:])**2) / (stop - start)
    ni_weight = np.sum(abs(v[4:9])**2) / (stop - start)
    print(f"Gamma bands {start+1}-{stop}: {'+'.join(name)} {eg[start]:.3f} eV,"
          f" Ti d {ti_weight:.2f}, Ni d {ni_weight:.2f}")
    if stop <= 9:
        below += name
    else:
        assert start >= 9
        above += name
    start = stop
assert sorted(below) == ['a1', 'e', 't2', 't2'] and sorted(above) == ['e', 't2']

# Closed forms for the four-bond sums and the e pair
s, p, d = DD
V_e, V_t2 = (8 * p + 4 * d) / 3, (12 * s + 8 * p + 16 * d) / 9
assert np.allclose(HG[4:9, 9:14], np.diag([V_t2] * 3 + [V_e] * 2), atol=1e-10)
e_ti_gamma = E_TI + 1.5 * TI_TI[0] + 6 * TI_TI[1]
e_ni_gamma = E_NI + 1.5 * NI_NI[0] + 6 * NI_NI[1]
mean, half = (e_ti_gamma + e_ni_gamma) / 2, (e_ti_gamma - e_ni_gamma) / 2
for sign in (-1, 1):
    assert np.sum(abs(eg - (mean + sign * np.hypot(half, V_e))) < 1e-8) == 2
pd_ni, pd_ti = np.linalg.norm(HG[1:4, 4:9], 2), np.linalg.norm(HG[1:4, 9:], 2)
assert pd_ni > 0.1 and pd_ti < 1e-10
print(f"Gamma Ni-Ti mixing: e {V_e:.3f}, t2 {V_t2:.3f} eV")
print(f"Gamma Sn p mixing with Ni d {pd_ni:.3f}, Ti d {pd_ti:.3f} eV")

# Gap, its mesh convergence, and the special place of nine filled bands
gaps = {}
for n in (8, 12, 16):
    kn = mesh(n)
    bn = np.linalg.eigvalsh(hamiltonian(kn))
    gaps[n] = gap_after(bn)
    if n == 8:
        bands8 = bn
gap = gaps[16]
assert gap > 0 and abs(gaps[16] - gaps[12]) < 0.05
assert gap_after(bn, 8) < 1e-9 and gap_after(bn, 10) < 1e-9
iv, ic = np.argmax(bn[:, 8]), np.argmin(bn[:, 9])
print(f"gap on meshes 8, 12, 16: {gaps[8]:.4f}, {gaps[12]:.4f}, {gap:.4f} eV")
print(f"gap shift, mesh 12 to 16: {gaps[16]-gaps[12]:.4f} eV")
print(f"valence top {bn[iv,8]:.3f} eV at k = {kn[iv]} (2pi/a)")
print(f"conduction bottom on the mesh: {bn[ic,9]:.3f} eV at k = {kn[ic]} (2pi/a)")
print(f"band 9/10 separation at Gamma {eg[9]-eg[8]:.3f} eV")
print(f"indirect separation after 8, 10 bands: {gap_after(bn,8):.3f},"
      f" {gap_after(bn,10):.3f} eV")

# Only the Ni-Ti d-d hopping is changed here
scan = {}
for scale in (0.0, 0.25, 0.5, 0.75, 1.0):
    scan[scale] = gap_after(np.linalg.eigvalsh(hamiltonian(k8, dd=scale)))
    print(f"Ni-Ti d-d strength {scale:.2f}: indirect gap {scan[scale]:.3f} eV")
assert scan[0.0] < 0 < scan[1.0]

# Nonbonding y2-z2 orbitals at X limit what hybridisation can do
HX = hamiltonian(XPT)[0]
for i in (8, 13):
    assert np.max(abs(np.delete(HX[:, i], i))) < 1e-10
x_ti = E_TI + 2 * TI_TI[1] - 1.5 * TI_TI[0]
x_ni = E_NI + 2 * NI_NI[1] - 1.5 * NI_NI[0]
assert abs(HX[13, 13] - x_ti) < 1e-10 and abs(HX[8, 8] - x_ni) < 1e-10
assert gap <= x_ti - x_ni
print(f"X nonbonding Ni, Ti: {x_ni:.3f}, {x_ti:.3f}; split {x_ti-x_ni:.3f} eV")
for scale in (1.0, 2.0):
    ex = np.linalg.eigvalsh(hamiltonian(XPT, e_ti=E_NI, dd=scale, far=0))[0]
    assert abs(ex[9] - ex[8]) < 1e-9
    print(f"equal d levels, no Ni-Ni or Ti-Ti hopping, d-d strength {scale:.0f}: X gap {abs(ex[9]-ex[8]):.3f} eV")

# Polar limit: arbitrary coupling cannot put a state between separated blocks
polar_level = 0.5
HP = hamiltonian(k8, e_ti=polar_level)
top = np.linalg.eigvalsh(HP[:, :9, :9]).max()
bottom = np.linalg.eigvalsh(HP[:, 9:, 9:]).min()
assert bottom > top
rng = np.random.default_rng(4)
for strength in (0.1, 1.0, 10.0):
    B = strength * (rng.normal(size=(len(k8), 9, 5))
                    + 1j * rng.normal(size=(len(k8), 9, 5)))
    trial = HP.copy()
    trial[:, :9, 9:], trial[:, 9:, :9] = B, B.conj().transpose(0, 2, 1)
    bt = np.linalg.eigvalsh(trial)
    assert bt[:, 8].max() <= top + 1e-9 and bt[:, 9].min() >= bottom - 1e-9
polar_gap = gap_after(np.linalg.eigvalsh(HP))
print(f"polar case, Ti d at {polar_level:.1f} eV: block gap {bottom-top:.3f},"
      f" full gap {polar_gap:.3f} eV")

# Orbital occupations of the nine doubly filled bands
_, vectors = np.linalg.eigh(hamiltonian(k8))
occ = 2 * np.sum(abs(vectors[:, :, :9])**2, axis=2).mean(axis=0)
assert abs(occ.sum() - 18) < 1e-9
print(f"electrons: Sn sp {occ[:4].sum():.2f}, Ni d {occ[4:9].sum():.2f},"
      f" Ti d {occ[9:].sum():.2f}")

# Common Fermi level; exchange lowers only the majority X d level
# The range ends belong to the 8-point mesh; a denser mesh shifts some of them
splittings = np.linspace(0, 6, 61)
majority = [np.linalg.eigvalsh(hamiltonian(k8, e_ti=E_TI - x)) for x in splittings]


def moment(up, down, electrons):
    total = electrons * len(k8)
    levels = np.sort(np.concatenate([up.ravel(), down.ravel()]))
    fermi = (levels[total - 1] + levels[total]) / 2
    return (total - 2 * np.count_nonzero(down <= fermi)) / len(k8)


for zt in range(18, 23):
    moments = np.array([moment(up, bands8, zt) for up in majority])
    plateau = splittings[abs(moments - (zt - 18)) < 1e-10]
    assert len(plateau) > 0
    print(f"Z_t {zt}: M = {zt-18} muB for exchange {plateau[0]:.1f}"
          f" to {plateau[-1]:.1f} eV (scan 0-6)")
    if zt == 22:
        assert abs(moments[0] - 4) > 1
        print(f"Z_t 22 without exchange: M = {abs(moments[0]):.2f} muB")

# Size of neglected s shells, spin-orbit coupling, level error and temperature
gap_s = gap_after(np.linalg.eigvalsh(hamiltonian(k8, metal_s=True)))
assert gap_s > 0
print(f"metal s shells at {E_METAL_S:.1f} eV: gap {gap_s:.3f},"
      f" shift {gap_s-gaps[8]:.3f} eV")
XI_P, XI_NI, XI_TI = 0.40, 0.08, 0.02
Lp = np.zeros((3, 3, 3), complex)
for a, b, c in itertools.permutations(range(3)):
    Lp[a, b, c] = -1j * np.linalg.det(I3[[a, b, c]])
Ld = np.array([np.einsum('iab,jab->ij', Q, np.array([L @ q + q @ L.T for q in Q]))
               for L in Lp])
assert np.allclose(sum(L @ L for L in Ld), 6 * np.eye(5))
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
so = np.zeros((28, 28), complex)
for a in range(3):
    L = np.zeros((14, 14), complex)
    L[1:4, 1:4], L[4:9, 4:9], L[9:, 9:] = XI_P * Lp[a], XI_NI * Ld[a], XI_TI * Ld[a]
    so += np.kron(pauli[a], L) / 2
H8 = hamiltonian(k8)
HS = np.zeros((len(k8), 28, 28), complex)
HS[:, :14, :14], HS[:, 14:, 14:] = H8, H8
gap_so = gap_after(np.linalg.eigvalsh(HS + so), 18)
assert gap_so > 0
print(f"spin-orbit xi Sn p, Ni d, Ti d (eV): {XI_P}, {XI_NI}, {XI_TI}")
print(f"gap with spin-orbit {gap_so:.3f}, shift {gap_so-gaps[8]:.3f} eV")
for change in (-0.2, 0.2):
    g = gap_after(np.linalg.eigvalsh(hamiltonian(k8, e_ti=E_TI + change)))
    print(f"Ti d level changed by {change:+.1f} eV: gap {g:.3f} eV")
for T in (300, 700):
    kT = constants.k * T / constants.e
    print(f"{T} K: kT {kT:.4f} eV, exp(-gap/2kT) {np.exp(-gap/(2*kT)):.2e}")

print("done: every assertion held")
```

Running it gives:

```
TiNiSn: valence electrons 18, Z_t-18 = 0
TiCoSb: valence electrons 18, Z_t-18 = 0
VCoSb: valence electrons 19, Z_t-18 = 1
MnCoSb: valence electrons 21, Z_t-18 = 3
MnNiSb: valence electrons 22, Z_t-18 = 4
levels Sn s, Sn p, Ni d, Ti d (eV): -9.0 -2.5 -2.0 -0.6
Ni-Ti dd sigma, pi, delta (eV): -0.75 0.5 -0.1
Ti-Ti dd; Ni-Ni dd (eV): (-0.12, 0.06, 0.0) (-0.03, 0.015, 0.0)
Sn-Sn pp; Ni-Sn pd; Ti-Sn pd (eV): (0.2, -0.05) (-0.5, 0.25) (-0.55, 0.25)
Sn s to Ni d, Ti d sigma (eV): -0.4 -0.5
site labels: p -> ['t2']  d -> ['e', 't2']
Gamma bands 1-1: a1 -9.000 eV, Ti d 0.00, Ni d 0.00
Gamma bands 2-4: t2 -3.226 eV, Ti d 0.04, Ni d 0.51
Gamma bands 5-6: e -2.612 eV, Ti d 0.23, Ni d 0.77
Gamma bands 7-9: t2 -1.364 eV, Ti d 0.30, Ni d 0.23
Gamma bands 10-12: t2 -0.260 eV, Ti d 0.66, Ni d 0.26
Gamma bands 13-14: e 0.237 eV, Ti d 0.77, Ni d 0.23
Gamma Ni-Ti mixing: e 1.200, t2 -0.733 eV
Gamma Sn p mixing with Ni d 1.052, Ti d 0.000 eV
gap on meshes 8, 12, 16: 0.7173, 0.7192, 0.7173 eV
gap shift, mesh 12 to 16: -0.0020 eV
valence top -1.364 eV at k = [0. 0. 0.] (2pi/a)
conduction bottom on the mesh: -0.646 eV at k = [0.   0.   0.75] (2pi/a)
band 9/10 separation at Gamma 1.104 eV
indirect separation after 8, 10 bands: -0.663, -0.346 eV
Ni-Ti d-d strength 0.00: indirect gap -0.187 eV
Ni-Ti d-d strength 0.25: indirect gap -0.068 eV
Ni-Ti d-d strength 0.50: indirect gap 0.186 eV
Ni-Ti d-d strength 0.75: indirect gap 0.482 eV
Ni-Ti d-d strength 1.00: indirect gap 0.717 eV
X nonbonding Ni, Ti: -1.925, -0.300; split 1.625 eV
equal d levels, no Ni-Ni or Ti-Ti hopping, d-d strength 1: X gap 0.000 eV
equal d levels, no Ni-Ni or Ti-Ti hopping, d-d strength 2: X gap 0.000 eV
polar case, Ti d at 0.5 eV: block gap 0.910, full gap 1.445 eV
electrons: Sn sp 7.18, Ni d 8.47, Ti d 2.35
Z_t 18: M = 0 muB for exchange 0.0 to 0.9 eV (scan 0-6)
Z_t 19: M = 1 muB for exchange 0.6 to 1.8 eV (scan 0-6)
Z_t 20: M = 2 muB for exchange 1.0 to 2.4 eV (scan 0-6)
Z_t 21: M = 3 muB for exchange 1.4 to 4.4 eV (scan 0-6)
Z_t 22: M = 4 muB for exchange 1.7 to 6.0 eV (scan 0-6)
Z_t 22 without exchange: M = 0.00 muB
metal s shells at 4.0 eV: gap 0.706, shift -0.011 eV
spin-orbit xi Sn p, Ni d, Ti d (eV): 0.4, 0.08, 0.02
gap with spin-orbit 0.633, shift -0.084 eV
Ti d level changed by -0.2 eV: gap 0.637 eV
Ti d level changed by +0.2 eV: gap 0.818 eV
300 K: kT 0.0259 eV, exp(-gap/2kT) 9.45e-07
700 K: kT 0.0603 eV, exp(-gap/2kT) 2.62e-03
done: every assertion held
```
